# Thermal phonon-sideband weights and detailed balance for a linearly coupled defect: a numerical check

```python
"""
Phonon-sideband weights of a defect with one linearly coupled mode.

Result under test, for every integer p:
  W_p = exp[-S(2n+1)] * [(n+1)/n]^(p/2) * I_|p|(2 S sqrt(n(n+1)))
  W_(-p) = exp(-p*theta) * W_p
p     : final minus initial vibrational quantum number (p > 0: net emission)
S     : Huang-Rhys factor = relaxation energy / phonon energy
theta : phonon energy / kT;  n = 1/(exp(theta)-1), mean thermal occupation
I_p   : modified Bessel function of the first kind
Matrices use the phonon energy as unit of energy and q = (a + a^dagger)/sqrt(2).
The reference weights come from eigenvectors of the two Hamiltonians.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh, expm
from scipy.special import ive

BASIS = 180
START_LEVELS = 70
P_RANGE = range(-12, 26)
lower = np.diag(np.sqrt(np.arange(1.0, BASIS)), 1)
raise_ = lower.T
number = np.diag(np.arange(BASIS, dtype=float))
identity = np.eye(BASIS)
q = (lower + raise_) / math.sqrt(2)
k_mev = const.k / const.e * 1e3


def occupation(theta):
    return 1.0 / math.expm1(theta)


def bessel_weight(p, S, theta):
    n = occupation(theta)
    z = 2 * S * math.sqrt(n * (n + 1))
    return math.exp(z - S * (2*n + 1) + p * theta / 2) * ive(abs(p), z)


def coupled(S):
    """Final Hamiltonian with its zero-phonon energy set to zero."""
    return number + math.sqrt(S) * (lower + raise_) + S * identity


def overlap_weights(H_start, H_end, theta, dipole=identity, populations=None):
    """Weights from the definition, grouped by change of level index."""
    e_start, v_start = eigh(H_start)
    _, v_end = eigh(H_end)
    if populations is None:
        populations = np.exp(-theta * (e_start[:START_LEVELS] - e_start[0]))
        populations /= populations.sum()
    strength = (v_end.T @ dipole @ v_start) ** 2
    return {p: sum(populations[i] * strength[i + p, i]
                   for i in range(START_LEVELS) if i + p >= 0)
            for p in P_RANGE}


# Example inputs: rough values, regime of the silicon vacancy in 4H-SiC
E_zero = 1.35          # eV
phonon = 35.0          # meV
S = 2.7
T = 300.0              # K
theta = phonon / (k_mev * T)
n = occupation(theta)

# Bessel weights and detailed balance against diagonalized Hamiltonians
worst_weight = worst_balance = 0.0
for S_test in (0.5, S, 6.0):
    for T_test in (300.0, 600.0):
        th = phonon / (k_mev * T_test)
        W = overlap_weights(number, coupled(S_test), th)
        for p in range(-8, 13):
            err = abs(W[p] / bessel_weight(p, S_test, th) - 1)
            worst_weight = max(worst_weight, err)
        for p in range(1, 9):
            err = abs(W[-p] / W[p] * math.exp(p * th) - 1)
            worst_balance = max(worst_balance, err)
assert worst_weight < 1e-7
assert worst_balance < 1e-7

# Ladder of the coupled oscillator: integers after removal of the shift
ladder_error = np.max(np.abs(eigh(coupled(S), eigvals_only=True)[:40]
                             - np.arange(40)))
assert ladder_error < 1e-9

# Thermal factorial moments <a^dagger^k a^k> = k! n^k, by explicit sums
boltz = np.exp(-theta * np.arange(BASIS))
boltz /= boltz.sum()
for k in range(1, 6):
    moment = sum(boltz[j] * math.perm(j, k) for j in range(k, BASIS))
    assert abs(moment / (math.factorial(k) * n**k) - 1) < 1e-10


# Displacement operators: product rule and thermal average
def displacement(alpha):
    return expm(alpha * raise_ - np.conj(alpha) * lower)


alpha, beta = 0.7 + 0.9j, -0.4 + 0.5j
phase = np.exp((alpha * np.conj(beta) - np.conj(alpha) * beta) / 2)
difference = (displacement(alpha) @ displacement(beta)
              - phase * displacement(alpha + beta))
assert np.max(np.abs(difference[:30, :30])) < 1e-10
average = np.sum(boltz * np.diag(displacement(alpha)))
assert abs(average - math.exp(-abs(alpha)**2 * (n + 0.5))) < 1e-10

# Correlation function from matrix exponentials against its closed form
worst_corr = 0.0
for tau in (0.3, 1.1, 2.5, 4.0):
    forward = np.exp(1j * tau * np.arange(BASIS))
    evolution = expm(-1j * tau * coupled(S))
    numeric = np.sum(boltz * forward * np.diag(evolution))
    closed = np.exp(-S*(2*n + 1) + S*(n + 1)*np.exp(-1j*tau)
                    + S*n*np.exp(1j*tau))
    worst_corr = max(worst_corr, abs(numeric - closed))
assert worst_corr < 1e-9


# Difference of two independent Poisson counts against the overlaps
def poisson(j, mean):
    return math.exp(-mean) * mean**j / math.factorial(j)


W = overlap_weights(number, coupled(S), theta)
for p in range(-6, 11):
    total = sum(poisson(j + p, S*(n + 1)) * poisson(j, S*n)
                for j in range(max(0, -p), 60))
    assert abs(total / W[p] - 1) < 1e-8

# Normalization, mean and variance of the overlap weights
norm = sum(W.values())
mean_p = sum(p * w for p, w in W.items())
var_p = sum((p - mean_p)**2 * w for p, w in W.items())
assert abs(norm - 1) < 1e-8
assert abs(mean_p - S) < 1e-7
assert abs(var_p - S*(2*n + 1)) < 1e-6

# Cold limit: only the lowest level is occupied
cold = overlap_weights(number, coupled(S), 60.0)
assert all(abs(cold[p] - poisson(p, S)) < 1e-11 for p in range(0, 15))
assert all(cold[-p] < 1e-15 for p in range(1, 6))

# The reverse electronic transition has the same weights
reverse = overlap_weights(coupled(S), number, theta)
assert all(abs(reverse[p] - W[p]) < 1e-10 for p in P_RANGE)

# Same mean occupation but non-thermal populations: balance is lost
odd_pop = np.array([poisson(j, n) for j in range(START_LEVELS)])
W_odd = overlap_weights(number, coupled(S), theta, populations=odd_pop)
odd_ratio = W_odd[-3] / W_odd[3]
assert odd_ratio < 0.5 * math.exp(-3 * theta)

# Sharing S among many modes leaves exp[-S(2n+1)] without exchange
sharp = math.exp(-S * (2*n + 1))
modes = 1000
W_share = overlap_weights(number, coupled(S / modes), theta)
shared_zero = W_share[0] ** modes
assert abs(shared_zero / sharp - 1) < 0.005

# Sizes of neglected effects, measured on the ratio W(-1)/W(1)
ideal_ratio = W[-1] / W[1]
photon_factor = ((E_zero + phonon*1e-3) / (E_zero - phonon*1e-3))**3
T_false = phonon / k_mev / -math.log(ideal_ratio * photon_factor)

shift = math.sqrt(2 * S)
stiff = 1.05
H_stiff = number + 0.5*(stiff**2 - 1) * q @ q + stiff**2 * shift * q
W_stiff = overlap_weights(number, H_stiff, theta)

well_depth = 7.0       # eV
anh = math.sqrt(phonon * 1e-3 / (2 * well_depth))
anh_ratios = []
for sign in (1, -1):
    c = sign * anh
    H_anh = number - 0.5*c * q @ q @ q + 7/24 * c**2 * q @ q @ q @ q
    W_anh = overlap_weights(H_anh, H_anh + shift * q, theta)
    anh_ratios.append(W_anh[-1] / W_anh[1])

dipole_change = 0.05
dipole = identity + dipole_change / shift * q
W_dip = overlap_weights(number, coupled(S), theta, dipole=dipole)

band = np.linspace(20.0, 50.0, 301)      # meV, equal shares of S
sharp_band = math.exp(-S * np.mean(1 / np.tanh(band / (2*k_mev*T))))
level_gap, level_degeneracy = 20.0, 2    # meV, rough
second_level = level_degeneracy * math.exp(-level_gap / (k_mev * T))

print("INPUTS (rough, regime of the silicon vacancy in 4H-SiC)")
print(f"zero-phonon energy = {E_zero:.2f} eV")
print(f"phonon energy = {phonon:.1f} meV")
print(f"Huang-Rhys factor S = {S:.2f}; temperature = {T:.0f} K")
print("INTERMEDIATE VALUES")
print(f"kT = {k_mev*T:.3f} meV; phonon energy/kT = {theta:.4f}")
print(f"mean occupation n = {n:.4f}; 2n+1 = {2*n+1:.4f}")
print(f"Bessel argument = {2*S*math.sqrt(n*(n+1)):.4f}")
print(f"Poisson means: emitted {S*(n+1):.4f}, absorbed {S*n:.4f}")
print(f"relaxation energy = {S*phonon:.1f} meV")
print(f"sum of weights = {norm:.8f}; mean p = {mean_p:.5f}")
print(f"variance of p = {var_p:.5f}")
print(f"rms width of spectrum = {phonon*math.sqrt(var_p):.2f} meV")
print("WEIGHTS: p, wavelength (nm), Bessel W_p, overlap W_p")
for p in range(-3, 8):
    energy = (E_zero - p * phonon * 1e-3) * const.e
    wavelength = const.h * const.c / energy * 1e9
    print(f"{p:3d} {wavelength:8.1f} {bessel_weight(p,S,theta):.6f} "
          f"{W[p]:.6f}")
print("BALANCE: p, overlap W(-p)/W(p), exp(-p*phonon/kT)")
for p in range(1, 5):
    print(f"{p:3d} {W[-p]/W[p]:.6f} {math.exp(-p*theta):.6f}")
print(f"non-thermal start, same n: W(-3)/W(3) = {odd_ratio:.6f}")
print("TEMPERATURE: T (K), n, W(-1), W(0), W(1), exp[-S(2n+1)]")
for temp in (77.0, 300.0, 600.0):
    th = phonon / (k_mev * temp)
    nt = occupation(th)
    ws = " ".join(f"{bessel_weight(p, S, th):.5f}" for p in (-1, 0, 1))
    print(f"{temp:5.0f} {nt:.5f} {ws} {math.exp(-S*(2*nt+1)):.5f}")
print("NEGLECTED EFFECTS at the example temperature")
print(f"ideal W(-1)/W(1) = {ideal_ratio:.4f}")
print(f"cubic photon-energy factor on this ratio = {photon_factor:.4f}")
print(f"false temperature if factor is ignored = {T_false:.1f} K")
print(f"ratio, final mode {100*(stiff-1):.0f}% stiffer in frequency = "
      f"{W_stiff[-1]/W_stiff[1]:.4f}; W(0) = {W_stiff[0]:.4f}")
print(f"ratio, anharmonic well {well_depth:.0f} eV deep, two signs = "
      f"{anh_ratios[0]:.4f}, {anh_ratios[1]:.4f}")
print(f"ratio, dipole varying {100*dipole_change:.0f}% over relaxation = "
      f"{W_dip[-1]/W_dip[1]:.4f}")
print(f"sharp line, S shared by {modes} equal modes = {shared_zero:.5f}")
print(f"sharp line, band {band[0]:.0f}-{band[-1]:.0f} meV = "
      f"{sharp_band:.5f}")
print(f"second level {level_gap:.0f} meV up, degeneracy "
      f"{level_degeneracy}: population ratio = {second_level:.3f}")
print("LARGEST TEST ERRORS")
print(f"weights (relative) = {worst_weight:.1e}; "
      f"balance (relative) = {worst_balance:.1e}")
print(f"correlation function (absolute) = {worst_corr:.1e}")
print("PASS")
```

Output:

```
INPUTS (rough, regime of the silicon vacancy in 4H-SiC)
zero-phonon energy = 1.35 eV
phonon energy = 35.0 meV
Huang-Rhys factor S = 2.70; temperature = 300 K
INTERMEDIATE VALUES
kT = 25.852 meV; phonon energy/kT = 1.3539
mean occupation n = 0.3481; 2n+1 = 1.6963
Bessel argument = 3.6995
Poisson means: emitted 3.6400, absorbed 0.9400
relaxation energy = 94.5 meV
sum of weights = 1.00000000; mean p = 2.70000
variance of p = 4.58000
rms width of spectrum = 74.90 meV
WEIGHTS: p, wavelength (nm), Bessel W_p, overlap W_p
 -3    852.1 0.003139 0.003139
 -2    873.1 0.012492 0.012492
 -1    895.2 0.038733 0.038733
  0    918.4 0.089577 0.089577
  1    942.8 0.149986 0.149986
  2    968.6 0.187311 0.187311
  3    995.9 0.182264 0.182264
  4   1024.7 0.143639 0.143639
  5   1055.2 0.094556 0.094556
  6   1087.6 0.053264 0.053264
  7   1122.0 0.026168 0.026168
BALANCE: p, overlap W(-p)/W(p), exp(-p*phonon/kT)
  1 0.258241 0.258241
  2 0.066689 0.066689
  3 0.017222 0.017222
  4 0.004447 0.004447
non-thermal start, same n: W(-3)/W(3) = 0.006348
TEMPERATURE: T (K), n, W(-1), W(0), W(1), exp[-S(2n+1)]
   77 0.00515 0.00093 0.06785 0.18076 0.06536
  300 0.34815 0.03873 0.08958 0.14999 0.01025
  600 1.03324 0.06141 0.09226 0.12084 0.00025
NEGLECTED EFFECTS at the example temperature
ideal W(-1)/W(1) = 0.2582
cubic photon-energy factor on this ratio = 1.1683
false temperature if factor is ignored = 339.0 K
ratio, final mode 5% stiffer in frequency = 0.2687; W(0) = 0.0865
ratio, anharmonic well 7 eV deep, two signs = 0.2478, 0.2730
ratio, dipole varying 5% over relaxation = 0.2486
sharp line, S shared by 1000 equal modes = 0.01029
sharp line, band 20-50 meV = 0.00779
second level 20 meV up, degeneracy 2: population ratio = 0.923
LARGEST TEST ERRORS
weights (relative) = 2.5e-13; balance (relative) = 8.0e-15
correlation function (absolute) = 2.3e-15
PASS
```
